\section*{Plane-number parity and spin splitting in symmetric silicon (001) wells}

\section{Definitions and conventions}

The axes $x,y,z$ are the cubic axes $[100],[010],[001]$, and $z$ is the growth direction. The cubic lattice constant is $a$, so successive (001) planes are $a/4$ apart. The well consists of $N$ silicon planes between two identical barriers that continue the same diamond lattice. Barrier sites all carry the same average atom (the virtual-crystal approximation), the interfaces are flat, and there is no electric or magnetic field. Biaxial strain is allowed, because it removes none of the operations used below. Electrons move independently in a mean field that has the symmetry of the structure.

The in-plane wavevector is $\mathbf k=(k_x,k_y)$, with $k=|\mathbf k|$, and $\sigma_i$ are Pauli matrices. Two combinations recur:
\begin{equation}
D=\sigma_xk_x-\sigma_yk_y,\qquad R=\sigma_xk_y-\sigma_yk_x .
\end{equation}
A term $\beta D$ is called Dresselhaus-type and a term $\alpha R$ is called Rashba-type. Zero-field spin splitting means a splitting at $\mathbf k\neq0$; at $\mathbf k=0$ time reversal $T$ guarantees a Kramers doublet in any case.

The result has two parts. For even $N$ the point group is $D_{2h}$ and every level is at least doubly degenerate at every $\mathbf k$. For odd $N$ it is $D_{2d}$, and a doublet built on a nondegenerate orbital may acquire, to first order in $k$, the term $\beta D$, with splitting $2|\beta|k$, but no Rashba term. Symmetry permits $\beta$; it does not fix its size.

\section{First derivation: the symmetry of the whole well}

\subsection{The two point groups}

Measure lengths in units of $a/4$ and put the origin on an atom. One sublattice, A, consists of the points with even coordinates whose sum is a multiple of 4. The other, B, is A shifted by $(1,1,1)$. The operations of the bulk crystal are of two kinds.

\begin{itemize}
\item The 24 rotations and reflections of $T_d$ about an atom keep each sublattice. They combine with lattice translations, whose $z$ component is even.
\item Inversion about a bond midpoint, $\mathbf r\to(1,1,1)-\mathbf r$, exchanges A and B. Its products with $T_d$ give 24 further operations, whose translations have an odd $z$ component.
\end{itemize}

Let the well planes be $z=0,1,\dots,N-1$. An operation that preserves the well must act on $z$ in one of two ways:
\begin{equation}
z\to z\qquad\text{or}\qquad z\to (N-1)-z .
\end{equation}
The first needs zero translation along $z$. Zero is even, so the operation is of the first kind: $E$, $C_{2z}$, or a reflection in one of the two diagonal mirrors. These four form $C_{2v}$ and are present for every $N$.

The second needs a $z$ translation $N-1$, and here parity decides.

If $N$ is odd, $N-1$ is even and the operation again belongs to $T_d$. The elements of $T_d$ that reverse $z$ are $S_4$, $S_4^3$, $C_{2x}$ and $C_{2y}$. With $C_{2v}$ they form $D_{2d}$, centred on an atom of the middle plane. There is no inversion.

If $N$ is even, $N-1$ is odd and the operation is inversion times an element of $C_{2v}$. This gives inversion $i$, a horizontal reflection, and twofold rotations about the two in-plane diagonals. With $C_{2v}$ they form $D_{2h}$, and the inversion centre is the midpoint of a bond between the two central planes. The horizontal reflection comes with half an in-plane lattice translation, so it is a glide; $D_{2h}$ is the group left when translations are disregarded.

\subsection{Even $N$: degeneracy at every wavevector}

Let $I$ be inversion about the bond midpoint and define $\Theta=IT$. Both $I$ and $T$ reverse $\mathbf k$, so $\Theta$ preserves it. Inversion leaves spin unchanged, commutes with $T$ and squares to one, while $T^2=-1$ for spin one half. Hence
\begin{equation}
\Theta^2=I^2T^2=-1 .
\end{equation}
An antiunitary operator obeys $\langle\Theta a|\Theta b\rangle=\langle b|a\rangle$. With $a=\psi$ and $b=\Theta\psi$,
\begin{equation}
\langle\Theta\psi|\psi\rangle=\langle\Theta\psi|\Theta^2\psi\rangle=-\langle\Theta\psi|\psi\rangle=0 .
\end{equation}
The states $\psi$ and $\Theta\psi$ therefore have the same energy and the same $\mathbf k$, and they are orthogonal. No expansion in $\mathbf k$ or in spin-orbit strength has been made.

\subsection{Odd $N$: the allowed linear term}

Take a doublet at $\mathbf k=0$ that is separated from the others and descends from a nondegenerate orbital times spin, as the lowest conduction doublets do. Heavy-hole doublets, which come from a degenerate orbital pair, are not covered. A sign acquired by the orbital cancels in matrix elements within the doublet, so $\boldsymbol\sigma$ transforms as an axial vector. The wavevector is a polar vector. Time reversal changes the sign of both, which forbids a linear term without $\boldsymbol\sigma$ and leaves
\begin{equation}
H_1=\sum_{i=x,y}\ \sum_{j=x,y,z}c_{ij}\,k_i\sigma_j .
\end{equation}

The rotation $C_{2z}$ reverses $k_x,k_y,\sigma_x,\sigma_y$ and keeps $\sigma_z$, so terms with $\sigma_z$ vanish. The rotation $C_{2x}$ keeps $k_x,\sigma_x$ and reverses $k_y,\sigma_y$. It removes $k_x\sigma_y$ and $k_y\sigma_x$, hence the whole Rashba term.

For $S_4$ take $(x,y,z)\to(y,-x,-z)$, which has determinant $-1$. A polar vector follows this map and an axial vector follows it with an additional minus sign:
\begin{equation}
k_x\to k_y,\quad k_y\to-k_x,\qquad \sigma_x\to-\sigma_y,\quad \sigma_y\to\sigma_x .
\end{equation}
Therefore $k_x\sigma_x\to-k_y\sigma_y$ and $k_y\sigma_y\to-k_x\sigma_x$. Their difference is invariant and their sum changes sign, so
\begin{equation}
H_1=\beta(\sigma_xk_x-\sigma_yk_y)=\beta D .
\end{equation}
The diagonal mirrors are products of operations already used and impose nothing new. Since $\sigma_x\sigma_y+\sigma_y\sigma_x=0$,
\begin{equation}
H_1^2=\beta^2(k_x^2+k_y^2),\qquad E_\pm=\pm|\beta|k ,
\end{equation}
where the two signs both occur because $H_1$ is traceless. The linear splitting is $2|\beta|k$ in every in-plane direction, although the spin direction turns with $\mathbf k$.

Exchanging the sublattices turns the crystal by $90^\circ$ about $z$. That rotation takes $\sigma_xk_x$ to $\sigma_yk_y$ and $\sigma_yk_y$ to $\sigma_xk_x$, so $D\to-D$ and $\beta$ changes sign. The splitting does not. Without spin-orbit coupling spin can be rotated independently of the lattice, and $\beta=0$.

\section{Second derivation: adding two interfaces}

The same rule follows from the two conduction valleys at $\pm k_0$ along $z$. Silicon has six valleys; in Si/SiGe wells tensile strain makes these two the lowest. Let $|+\rangle$ and $|-\rangle$ be the corresponding spinless states of the lowest subband at $\mathbf k=0$, with $|-\rangle$ the complex conjugate of $|+\rangle$, and let $\tau_i$ be Pauli matrices in this pair. The bulk crystal has inversion and gives no spin splitting within a valley. The valley and spin terms are assigned to the interfaces, and the contributions of the two interfaces are added.

A single interface has symmetry $C_{2v}$. The mirror $x\leftrightarrow y$ exchanges $k_x$ and $k_y$ and takes $\sigma_x\to-\sigma_y$, $\sigma_y\to-\sigma_x$; it preserves both $D$ and $R$. Each can multiply a valley matrix. Time reversal preserves $D$ and $R$ and takes a valley matrix $M$ to $\tau_xM^*\tau_x$. This preserves $1,\tau_x,\tau_y$ and reverses $\tau_z$, which is excluded. The left interface thus contributes
\begin{align}
H_L={}&w_0+w_1\tau_x+w_2\tau_y
+(m_0+m_1\tau_x+m_2\tau_y)D\nonumber\\
&+(p_0+p_1\tau_x+p_2\tau_y)R ,
\end{align}
with real coefficients.

The right interface is the image of the left under $I$ for even $N$ and under $S_4$ for odd $N$. Either operation exchanges the valleys. The relative phase of $|+\rangle$ and $|-\rangle$ can be chosen so that the exchange is $\tau_x$, which preserves $\tau_x$ and reverses $\tau_y$.

\subsection{Even $N$}

Inversion reverses $\mathbf k$ but not spin, so $D\to-D$ and $R\to-R$. Adding the image to $H_L$ gives
\begin{equation}
H_{\rm even}=2w_0+2w_1\tau_x+2\tau_y(m_2D+p_2R).
\end{equation}
The terms $m_0,m_1,p_0,p_1$ cancel between the interfaces. What survives connects the two valley doublets $\tau_x=\pm1$ and has no matrix element within either. To see that it does not split them at higher order, write $m_2D+p_2R=\mathbf b\cdot\boldsymbol\sigma$, with $\mathbf b=(m_2k_x+p_2k_y,\,-m_2k_y-p_2k_x)$. Since $\tau_x$ and $\tau_y$ anticommute,
\begin{equation}
(H_{\rm even}-2w_0)^2=4\left(w_1^2+|\mathbf b|^2\right).
\end{equation}
The right side is a number, and $H_{\rm even}-2w_0$ is traceless on four states. Each energy $2w_0\pm2\sqrt{w_1^2+|\mathbf b|^2}$ is therefore doubly degenerate. Spin-orbit coupling acts in the even well without producing a spin splitting.

\subsection{Odd $N$}

From the transformations above, $S_4$ gives $D\to D$ and $R\to-R$. The sum is now
\begin{equation}
H_{\rm odd}=2w_0+2w_1\tau_x+2(m_0+m_1\tau_x)D+2p_2\tau_yR .
\end{equation}
To first order in $k$, for $w_1\ne0$, the last term does not act within a valley doublet. In the doublet $\tau_x=\nu=\pm1$,
\begin{equation}
\beta_\nu=2(m_0+\nu m_1).
\end{equation}
The Dresselhaus contributions of the interfaces add and the Rashba contributions within a doublet cancel. The half-sum of the two coefficients, $2m_0$, comes from scattering within a valley. Their half-difference has magnitude $2|m_1|$ and comes from scattering between valleys. If the second dominates, the two doublets have opposite signs of $\beta$.

\section{A field as a second case}

A field $F$ along $z$ leaves $C_{2v}$ and permits both $\alpha$ and $\beta$. The operation $I$ or $S_4$ now relates a well at $F$ to the same well at $-F$:
\begin{align}
N\text{ even:}\quad&\beta(-F)=-\beta(F),\quad \alpha(-F)=-\alpha(F),\\
N\text{ odd:}\quad&\beta(-F)=\beta(F),\qquad \alpha(-F)=-\alpha(F).
\end{align}
The valley model shows one route by which an even well acquires $\beta$. A spinless term odd in $F$ must be odd under inversion, hence $\eta F\tau_y$. In the eigenstates of $2w_1\tau_x+\eta F\tau_y$, labelled $\nu=\pm1$,
\begin{equation}
\langle\tau_y\rangle_\nu=\frac{\nu\,\eta F}{\sqrt{4w_1^2+\eta^2F^2}},
\end{equation}
and the formerly harmless term $2m_2\tau_yD$ contributes $2m_2\langle\tau_y\rangle_\nu$ to $\beta$. For given $\eta$ and $m_2$, a smaller valley splitting $4|w_1|$ makes this route more effective at small $F$; both coefficients also vary with $N$. The field also makes the electron density unequal at the two interfaces, which is a second route.

\section{Numerical example}

The example uses a nearest-neighbour $sp^3s^*$ tight-binding model with the standard silicon parameters, $a=0.5431$ nm and a valence spin-orbit splitting of 0.044 eV. Barrier atoms are shifted rigidly upward by 0.15 eV, roughly the conduction offset of a Si/SiGe well, and strain is omitted. Well and barrier together fill a periodic stack of 72 planes. The lowest conduction states at $\mathbf k=0$, which come from the valleys along $z$, were found by inverse iteration, and $\beta$ by projecting $\partial H/\partial\mathbf k$ at $\mathbf k=0$ on each doublet. Without strain the model's in-plane valleys, at large $\mathbf k$, lie lower, by about 7 meV for $N=33$; they are left out here because tensile strain raises them in real wells. In the series below the lower interface is held on a fixed sublattice. Lengthening the stack to 104 planes moves the tabulated $\beta$ by at most 0.005 $\mu$eV nm.

\begin{center}
\begin{tabular}{cccc}
$N$ & valley splitting & $\beta$ lower & $\beta$ upper\\
 & (meV) & ($\mu$eV nm) & ($\mu$eV nm)\\
25 & 0.50 & 1.92 & $-0.91$\\
29 & 0.05 & $-3.31$ & 4.08\\
33 & 0.27 & 1.60 & $-1.08$\\
39 & 0.18 & $-0.08$ & 0.46
\end{tabular}
\end{center}

For $N=33$, a width of 4.48 nm, the half-sum is $(1.60-1.08)/2=0.26\ \mu$eV nm and the half-difference is $(1.60+1.08)/2=1.34\ \mu$eV nm. In the language of the second derivation, scattering between valleys dominates. The lower doublet at $N=39$ shows that an allowed coefficient can be nearly zero.

For even $N$ from 24 to 38 the linear term within a doublet is zero to numerical precision, below $10^{-10}\ \mu$eV nm. The coupling between the doublets reaches 4.3 $\mu$eV nm in the same set, as $H_{\rm even}$ permits.

Now take $4\times10^{11}$ electrons per cm$^2$, a rough typical density, all in the two valleys along $z$, as in a tensile-strained well. With a transverse mass of $0.19\,m_e$ and the valley splitting of the 33-plane well, both valleys are occupied and the lower one holds $2.11\times10^{11}$ cm$^{-2}=2.11\times10^{-3}$ nm$^{-2}$. Counting two spins,
\begin{align}
k_F&=\sqrt{2\pi(2.11\times10^{-3})}\ \mathrm{nm}^{-1}=0.115\ \mathrm{nm}^{-1},\\
2|\beta|k_F&=2(1.60)(0.115)\ \mu\mathrm{eV}=0.37\ \mu\mathrm{eV}.
\end{align}
For $g=2$ this equals the Zeeman splitting in 3.2 mT. Diagonalization at $k_F$ gives a splitting 0.7\% below the linear law along both $[100]$ and $[110]$. The thermal energy at 1 K is 86 $\mu$eV, and the collision broadening $\hbar/\tau$ for a mobility of $10^5$ cm$^2$/Vs is 61 $\mu$eV. The splitting would be far from resolved as two separate levels under these conditions.

A residual field gives the even well a linear splitting that it otherwise lacks. The estimate $F=en/(2\varepsilon)$, with $n$ the electron density and $\varepsilon=11.7\,\varepsilon_0$, gives 0.031 MV/cm. For the lower doublet at this field:
\begin{itemize}
\item $N=32$: $\beta=0.77$ and $\alpha=-0.05\ \mu$eV nm. Both reverse with the field.
\item $N=33$: $\beta=1.62$ and $\alpha=-0.01\ \mu$eV nm. Only $\alpha$ reverses.
\end{itemize}
At this thickness the even well thus reaches about half the $\beta$ of the 33-plane well and about the same magnitude as the 31-plane well, which has $-0.74\ \mu$eV nm at this field; at $N=28$ and $N=36$ the same field gives only 0.33 and 0.32 $\mu$eV nm. If the field acted only among the four lowest states, the coefficient at $N=32$ would be just 0.14 $\mu$eV nm. Mixing of the two valley doublets is therefore not the main cause at $N=32$; most of $\beta$ at that thickness comes from the admixture of higher states, which also makes the density unequal at the two interfaces. This is so although the field gives the lower doublet a 19\% weight of the upper one. The balance depends on thickness: at $N=28$ the four lowest states alone give about 0.2 of the 0.33 $\mu$eV nm. Nor are odd wells always insensitive to a field. At $N=29$, where the valley splitting is only 0.05 meV, the same field changes $\beta$ of the lower doublet from $-3.31$ to $-1.37\ \mu$eV nm.

\section{Relation to real wells}

The density, barrier and width are in the range of real Si/SiGe wells. The model's valleys lie at $0.73\times2\pi/a$, against about $0.85\times2\pi/a$ in real silicon, which alters how the valley splitting and $\beta$ vary with $N$. Its longitudinal mass, $0.74\,m_e$, is somewhat below the real value of roughly $0.9\,m_e$. Its transverse mass, $1.6\,m_e$, is far above the real value near $0.19\,m_e$. The in-plane coupling between bands is therefore poorly described, and the values of $\beta$ and the small deviation from the linear law illustrate this model; they do not predict a device. The parity rule does not depend on these parameters.

Real interfaces are stepped and intermixed over more than one plane, so $N$ is not a single number across a sample. With the lower interface fixed and $N$ running from 24 to 39, $\beta$ of the lower doublet has a mean of 0.30 and a root-mean-square value of 1.74 $\mu$eV nm. Averaging over this whole range thus removes much of the coefficient, but the mean over three adjacent thicknesses can still reach 2.2 $\mu$eV nm. Barrier alloy disorder also breaks inversion. Its laterally uniform part was estimated for 30\% Ge and an electron spread over a disc of radius 20 nm, by giving each barrier plane an independent random shift of 2.5 meV root mean square. Six such samples with $N=32$ gave a root-mean-square $\beta$ of 0.02 $\mu$eV nm, and thirty other samples gave 0.03 $\mu$eV nm; the estimate fixes only the order of magnitude, a few hundredths of a $\mu$eV nm. Lateral disorder and intermixing are not in that estimate.

\section{What each derivation assumes}

Both derivations need identical barriers, flat interfaces, a definite $N$ and no field. They differ in what else they use.

The first uses the symmetry of the complete structure. For even $N$ it needs neither valleys, nor an envelope function, nor small $\mathbf k$, and it holds for wells so thin that the interfaces cannot be told apart. For odd $N$ it assumes an isolated doublet from a nondegenerate orbital, and leading order in $\mathbf k$. It says nothing about the origin or size of $\beta$.

The second assumes one subband with two valleys, interface contributions that add, and spin terms linear in $\mathbf k$. Its proof of degeneracy for even $N$ is confined to that model. In return it identifies what cancels and what adds, separates scattering within a valley from scattering between valleys, and shows how an imbalance restores the splitting. If the right interface of an even well is not the inversion image of the left, the cancellation of $m_0$ and $m_1$ is incomplete, and an even number of planes no longer protects the degeneracy.

Numerical values quoted here were computed with a short program.
